# Curie-Weiss law without local moments: what the slope of $1/\chi$ measures

A straight line in a plot of inverse susceptibility against temperature invites a quick conclusion: the slope gives a Curie constant, and the Curie constant gives a spin on each atom. This guide follows that conclusion to a contradiction, finds the line that caused it, and derives what the slope measures in an itinerant magnet.

## 1. The model and its conventions

The system is a model of β-Mn studied by NMR. It has one magnetic site per cell of volume $v$, and its slow fluctuations lie near a staggered wavevector $\mathbf Q$ with $e^{i\mathbf Q\cdot\mathbf r}=\pm1$ on the sites. All material parameters below are assumed, so the results belong to the model and not to the element.

Let $\mathbf m(\mathbf r)$ be the staggered moment per site in units of $\mu_B$, with three real components. A staggered magnetic field $B$ enters as the energy $h=\mu_B B$. The susceptibility $\chi=\partial m/\partial h$ at $\mathbf Q$ therefore has the unit of inverse energy. Write

$$r=\frac1\chi .$$

The free-energy functional is

$$F=\frac1v\int d^3r\left[\frac a2 m^2+\frac b4 (m^2)^2+\frac c2|\nabla\mathbf m|^2\right],\qquad b,c>0 .$$

Wavevectors $q$ are counted from $\mathbf Q$ and end at a cutoff $q_c$. The cutoff sphere holds one mode per site for each component, so $vq_c^3=6\pi^2$. The energy $A=cq_c^2$ measures the stiffness, and $y=r/A$ is the scaled inverse susceptibility.

The assumed parameters are $A=$ 100 meV, $b=$ 5 meV and $a=$ 1.25 meV. Because $a$ and $b$ are positive, the uniform part of $F$ has its minimum at $m=0$. There is no ordered moment.

**How NMR enters.** Let each mode relax with a constant kinetic coefficient $\gamma$:

$$\chi(q,\omega)=\frac{1}{r+cq^2-i\omega/\gamma},\qquad \lim_{\omega\to0}\frac{\mathrm{Im}\,\chi}{\omega}=\frac{1}{\gamma(r+cq^2)^2}.$$

Take the hyperfine coupling as independent of $q$ and $T$. The relaxation rate divided by temperature, $1/(T_1T)$, is then proportional to the sum of this limit over the modes. With $u=q/q_c$,

$$\frac1{T_1T}=P\,K(y),\qquad K(y)=\int_0^1\frac{u^2\,du}{(u^2+y)^2}=\frac12\left[\frac{\arctan(1/\sqrt y)}{\sqrt y}-\frac1{1+y}\right].$$

The prefactor is assumed to be $P=$ 0.5 s⁻¹ K⁻¹. The integrand of $K$ decreases as $y$ grows, so each rate fixes one value of $y$, and hence one value of $r=Ay$.

The following readings are generated by the model, using the equation derived in section 5.

| $T$ (K) | $1/(T_1T)$ (s⁻¹ K⁻¹) | $r=1/\chi$ (meV) |
|---|---|---|
| 100 | 1.17 | 5.66 |
| 200 | 0.825 | 9.18 |
| 300 | 0.658 | 12.3 |

> **Predict.** Does the middle value of $r$ lie close to the straight line through the outer two?

It does. The middle point lies above the chord by 2.4 percent of its own value. A Curie-Weiss line describes these three points to that accuracy.

## 2. A wrong attempt

**This section contains an error, and its answer is wrong.** Read it as you would read a colleague's notebook, and look for the first line that does not follow.

**W1.** Write the line through the outer points as

$$\frac1\chi=\frac{T-\theta}{C}.$$

Its slope is 0.0330 meV/K, and its intercept on the temperature axis is $\theta=$ −71.3 K.

**W2.** For interacting spins $S$ of fixed length, treated in mean-field theory with $g=2$, the Curie constant is

$$C=\frac{p^2}{3k_B},\qquad p^2=g^2S(S+1)=4S(S+1).$$

**W3.** The data obey a Curie-Weiss law. Each site therefore carries a spin of fixed length, and

$$p^2=\frac{3k_B}{dr/dT}.$$

The slope gives $p^2=$ 7.83, or $p=$ 2.80.

**W4.** Solving $(2S+1)^2=1+p^2$ gives $S=$ 0.986, which is within five percent of $S=1$.

**Wrong answer:** each site of the model carries an atomic spin 1, and the mean square moment per site is $p^2=$ 7.83 at every temperature in the table.

> **Predict.** The answer is close to a whole number. Which independent quantity would you compute from the same data to test it?

## 3. The symptom

A spin of fixed length has a mean square moment that does not depend on temperature. This quantity can be found from the fluctuations themselves.

In the classical regime, the premise of this guide, equipartition gives each mode of a Gaussian theory the mean square amplitude $k_BT/(r+cq^2)$. For one component at one site, the sum over modes is

$$\langle m_x^2\rangle=k_BT\,v\int_0^{q_c}\frac{q^2\,dq}{2\pi^2\,(r+cq^2)}.$$

The mode count gives $v/(2\pi^2)=3/q_c^3$. Hence

$$\langle m_x^2\rangle=\frac{3k_BT}{A}\,g(y),\qquad g(y)=\int_0^1\frac{u^2\,du}{u^2+y}=1-\sqrt y\,\arctan\frac1{\sqrt y}.$$

The symbol $g(y)$, written with its argument, is this function and not the $g$ factor of W2. Three equivalent components give $\langle m^2\rangle=9k_BT\,g(y)/A$.

> **Predict.** Put in the tabulated values of $r$. Will the result equal $p^2$, and will it stay constant?

| $T$ (K) | $\langle m^2\rangle$ from the modes | $p^2$ from the wrong attempt |
|---|---|---|
| 100 | 0.529 | 7.83 |
| 300 | 1.32 | 7.83 |

Both expectations fail. The mean square moment is smaller than $p^2$ at both temperatures, and it grows by a factor of 2.50 between them. A spin of fixed length can do neither.

There is a second symptom. The uniform part of $F$ has its minimum at $m=0$, so the model has no static moment once the thermal fluctuations are removed. The wrong attempt nevertheless assigns it a spin close to 1.

## 4. The faulty line

W1 is a description of the data. W2 is a correct statement about spins of fixed length. The fault is in **W3**, which reverses W2: fixed spins imply a Curie-Weiss law, but a Curie-Weiss law does not imply fixed spins.

> **Predict.** If the length of the moment is free to change, what else could make $1/\chi$ rise with temperature?

The quartic term can. Thermal fluctuations raise $\langle m^2\rangle$, and a larger $\langle m^2\rangle$ makes the energy surface steeper. The next section turns this into an equation.

## 5. The mended derivation

**Step 1: the mean curvature.** In the self-consistent Gaussian approximation, the inverse susceptibility is the curvature of the energy averaged over the fluctuations. For the quartic term,

$$\frac{\partial^2}{\partial m_x^2}\,\frac b4(m^2)^2=b\,(3m_x^2+m_y^2+m_z^2).$$

> **Predict.** In the paramagnetic state the three components have equal mean squares. What number multiplies $b\langle m_x^2\rangle$?

The number is $3+1+1=5$. Therefore

$$\frac1\chi=a+5b\,\langle m_x^2\rangle
=a+5b\,v\,k_BT\int_0^{q_c}\frac{q^2\,dq}{2\pi^2\,(1/\chi+cq^2)} .$$

The unknown $\chi$ stands on both sides, so the susceptibility is determined self-consistently.

**Step 2: scaled form.** Divide by $A$ and define

$$\alpha=\frac aA,\qquad \tau=\frac{15\,b\,k_BT}{A^2}.$$

The equation becomes

$$y=\alpha+\tau\,g(y),\qquad\text{or}\qquad \tau=\frac{y-\alpha}{g(y)}.$$

For $y>\alpha$ the numerator of the second form is positive and increases with $y$, while $g(y)$ is positive and decreases. Each temperature therefore has at most one solution $y>0$. These solutions supplied the table in section 1.

**Step 3: the slope.** If $y$ is dropped inside the integral, then $g=1$, and the equation is linear in $T$ with slope

$$\left(\frac{dr}{dT}\right)_0=\frac{5\,b\,v\,k_B\,q_c}{2\pi^2c}=\frac{15\,b\,k_B}{A}.$$

Neither $a$ nor an ordered moment appears in it.

> **Predict.** Does keeping $y$ inside the integral make the slope larger or smaller?

Differentiate the scaled equation, using $g'(y)=-K(y)$:

$$\frac{dr}{dT}=\frac{15\,b\,k_B}{A}\,s,\qquad s=\frac{g(y)}{1+\tau K(y)} .$$

Since $0<g<1$ and $K>0$, the factor $s$ lies between 0 and 1. The slope is smaller. The function $K$ that fixes the NMR rate also enters this correction.

In the model, $s$ falls from 0.592 at 100 K to 0.452 at 300 K. Its mean over the interval, which belongs to the chord, is 0.511. The fitted slope is thus about half of the leading estimate, and the slow change of $s$ is the small curvature found in section 1.

**Step 4: what the Curie constant means.** Insert the slope into the definition of $p^2$:

$$p^2\equiv\frac{3k_B}{dr/dT}=\frac{A}{5b\,s}=\frac{c\,q_c^2}{5b\,s}.$$

This replaces W3. The number $p^2$ is a ratio of stiffness to mode coupling, divided by $s$. It is not the squared length of an object on the site. The squared length follows from step 1:

$$\langle m^2\rangle=3\langle m_x^2\rangle=\frac{3}{5b}\left(\frac1\chi-a\right).$$

A straight line for $1/\chi$ is therefore a straight line for $\langle m^2\rangle$. In this model the Curie-Weiss law records a moment that grows with temperature.

## 6. Change the ordered moment and watch the slope

Reverse the sign of $a$ and keep its size, $A$ and $b$. The uniform part of $F$ now has its minimum at

$$m_0=\sqrt{-a/b},$$

which is 0.50 $\mu_B$ per site.

> **Predict.** The first model had no ordered moment and this one has. By how much does the fitted $p^2$ change?

Solving the same equation at the same outer temperatures gives $p^2=$ 7.64, against 7.83 before. The change is 2.4 percent. The leading slope does not contain $a$ at all, and the small change comes from $s$.

**Very near the transition.** For $a<0$ the paramagnetic solution reaches $y=0$ where $\tau=\tau_c=-\alpha$, so

$$k_BT_c=\frac{|a|A}{15b}.$$

This gives $T_c=$ 19.3 K. For small $y$,

$$g(y)=1-\frac\pi2\sqrt y+y+\dots$$

> **Predict.** Which term controls $y$ just above $T_c$: the linear one or the square root?

The square root is the larger one as $y\to0$. Let $t=T/T_c-1$. To leading order the scaled equation reads

$$0=\tau_c\,t-\frac\pi2\,\tau_c\sqrt y ,$$

so that $\sqrt y=2t/\pi$ and

$$\frac1\chi=\frac{4A}{\pi^2}\left(\frac{T}{T_c}-1\right)^2 .$$

The premises are $t\ll1$ and $\sqrt y\ll\pi\tau_c/2$. The second one allows the term $y$ on the left of the scaled equation to be dropped. Here $\pi\tau_c/2=$ 0.0196, whereas $\sqrt y=$ 0.188 at 100 K. The fitted interval thus lies outside the quadratic region, and its slope must be taken from step 3.

## 7. The size of the error

Return to the first model, with $a>0$. The wrong attempt claimed a fixed root-mean-square moment $p$. The mended derivation gives a moment that depends on temperature.

| $T$ (K) | claimed $p$ ($\mu_B$) | $\sqrt{\langle m^2\rangle}$ ($\mu_B$) | claimed / derived |
|---|---|---|---|
| 100 | 2.80 | 0.727 | 3.85 |
| 300 | 2.80 | 1.15 | 2.43 |

In the mean square, the overestimate is a factor of 14.8 at 100 K and 5.93 at 300 K. No single corrected spin repairs both rows, because the derived moment changes between them.

The ordered moment is misjudged as well. A spin with the fitted $S$ would have a saturated moment $gS=$ 1.97 $\mu_B$. The model with $a>0$ has none. For the model with $a<0$, the corresponding reading is 1.94 $\mu_B$, which is 3.88 times its ordered moment $m_0$.

## 8. A last check on your understanding

> **Predict.** Return to $a>0$ and double $b$, leaving $a$ and $A$ unchanged. What happens to the "spin" read from the slope?

The relation $p^2=A/(5bs)$ points to a smaller value. Solving the equation again at the two outer temperatures gives $p^2=$ 4.75 and an apparent $S=$ 0.699. This lies between $\tfrac12$ and 1, where no spin quantum number exists. The apparent spin has moved continuously with a coupling constant, as a ratio of stiffness to mode coupling should.

To read a Curie constant in this model, take the slope of $1/\chi$ as a measure of $b/(cq_c^2)$, and obtain the moment from $\langle m^2\rangle=3(1/\chi-a)/(5b)$.